# A failing check and its repair

Subject: Spin Continuity Equation for Kohn-Sham Spinors and Its Stationary Balance.

```python
"""Spin continuity equation for Kohn-Sham spinors (Hartree atomic units).

h = p^2/2 + v + (1/2) sigma.(b_ext + b_xc) + lam sigma.(grad v x p)
Result under test, k = flow direction, a = spin direction:
  ds_a/dt + d_k (J_ka + Jso_ka) = (b_ext x s)_a + (b_xc x s)_a + Tso_a
  s_a    = (1/2) sum f phi^+ sigma_a phi,   n = sum f phi^+ phi
  J_ka   = (1/2) sum f Im(phi^+ sigma_a d_k phi)
  Jso_ka = (lam/2) n eps_ajk d_j v
  Tso_a  = 2 lam [ sum_b J_ab d_b v - (d_a v) sum_b J_bb ]
In a stationary state ds/dt = 0.  Model xc energy:
  E_xc = integral of [-(I/2) s^2 + (g/2) sum_k |d_k s|^2],  b_xc = dE_xc/ds
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
EPS = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    EPS[i, j, k], EPS[i, k, j] = 1.0, -1.0


def gradient(f, length):
    """Spectral derivatives along the last three axes; new first axis = direction."""
    parts = []
    for axis in range(3):
        points = f.shape[axis - 3]
        q = 2 * np.pi * np.fft.fftfreq(points, d=length / points)
        q = q.reshape([-1 if m == axis else 1 for m in range(3)])
        parts.append(np.fft.ifft(1j * q * np.fft.fft(f, axis=axis - 3), axis=axis - 3))
    result = np.array(parts)
    return result.real if np.isrealobj(f) else result


def laplacian(f, length):
    return sum(gradient(gradient(f, length)[m], length)[m] for m in range(3))


def apply_hamiltonian(phi, v, b, lam, length):
    """Act with h, written directly from its definition, on one spinor."""
    momentum = -1j * gradient(phi, length)
    grad_v = gradient(v, length)
    cross = np.cross(grad_v[:, None], momentum, axis=0)
    return (-0.5 * laplacian(phi, length) + v * phi
            + 0.5 * np.einsum("axyz,acd,dxyz->cxyz", b, PAULI, phi, optimize=True)
            + lam * np.einsum("acd,adxyz->cxyz", PAULI, cross))


def spin_density(orbitals, occ):
    return 0.5 * np.einsum("i,icxyz,acd,idxyz->axyz", occ, orbitals.conj(),
                           PAULI, orbitals, optimize=True).real


def continuity_terms(orbitals, occ, v, b_ext, b_xc, lam, length):
    """All terms of the derived spin continuity equation on the grid."""
    density = np.einsum("i,icxyz->xyz", occ, np.abs(orbitals) ** 2)
    s = spin_density(orbitals, occ)
    current = 0.5 * np.einsum("i,icxyz,acd,kidxyz->kaxyz", occ, orbitals.conj(),
                              PAULI, gradient(orbitals, length), optimize=True).imag
    grad_v = gradient(v, length)
    current_so = 0.5 * lam * density * np.einsum("ajk,jxyz->kaxyz", EPS, grad_v)
    trace = np.einsum("bbxyz->xyz", current)
    torque_so = 2 * lam * (np.einsum("abxyz,bxyz->axyz", current, grad_v)
                           - grad_v * trace)
    return {"n": density, "s": s,
            "div": np.einsum("kkaxyz->axyz", gradient(current, length)),
            "div_so": np.einsum("kkaxyz->axyz", gradient(current_so, length)),
            "ext": np.cross(b_ext, s, axis=0), "xc": np.cross(b_xc, s, axis=0),
            "so": torque_so}


def xc_energy(s, stoner, stiffness, length, volume_element):
    return volume_element * (-0.5 * stoner * np.sum(s ** 2)
                             + 0.5 * stiffness * np.sum(gradient(s, length) ** 2))


def xc_field(s, stoner, stiffness, length):
    return -stoner * s - stiffness * laplacian(s, length)


def largest(field):
    return np.max(np.linalg.norm(field, axis=0))


# ---- Test A: nonstationary spinors in three dimensions, time derivative of s ----
rng = np.random.default_rng(7)
m3, box = 13, 2 * np.pi
axis_points = np.arange(m3) * box / m3
X, Y, Z = np.meshgrid(axis_points, axis_points, axis_points, indexing="ij")
v3 = np.cos(X + 0.3) + 0.7 * np.sin(Y - Z) + 0.5 * np.cos(X + Y + Z)
b3 = np.array([0.8 * np.cos(Y) + 0.3, 0.6 * np.sin(Z + X), 0.9 * np.cos(X - Y + 0.4)])
harmonic = np.abs(np.fft.fftfreq(m3, 1 / m3)) < 2.5
mask = harmonic[:, None, None] & harmonic[None, :, None] & harmonic[None, None, :]
coeff = rng.normal(size=(2, 2, m3, m3, m3)) + 1j * rng.normal(size=(2, 2, m3, m3, m3))
trial = np.fft.ifftn(coeff * mask, axes=(2, 3, 4))
trial /= np.sqrt(np.mean(np.sum(np.abs(trial) ** 2, axis=1)))
weights = np.array([1.0, 0.5])
lam3 = 0.3
bxc3 = xc_field(spin_density(trial, weights), 0.3, 0.05, box)


def propagate(phi, dt):
    total, term = phi.copy(), phi.copy()
    for order in range(1, 4):
        term = -1j * dt / order * apply_hamiltonian(term, v3, b3 + bxc3, lam3, box)
        total = total + term
    return total


dt = 2e-6
later = spin_density(np.array([propagate(p, dt) for p in trial]), weights)
earlier = spin_density(np.array([propagate(p, -dt) for p in trial]), weights)
rate = (later - earlier) / (2 * dt)
t3 = continuity_terms(trial, weights, v3, b3, bxc3, lam3, box)
formula = -t3["div"] - t3["div_so"] + t3["ext"] + t3["xc"] + t3["so"]
error_time = largest(rate - formula) / largest(rate)
error_no_current = largest(rate - formula - t3["div_so"]) / largest(rate)
error_no_torque = largest(rate - formula + t3["so"]) / largest(rate)
assert error_time < 1e-6
assert error_no_current > 1e-2 and error_no_torque > 1e-2

# ---- Worked example: periodic cell, fields depend on x and y only ----
side_A, lam_A2, stoner_A, stiff_A = 4.0, 0.1, 150.0, 40.0
length = side_A / BOHR
stoner = stoner_A / HARTREE / BOHR ** 3
stiffness = stiff_A / HARTREE / BOHR ** 5
grid = 13
dV = length ** 3 / grid ** 2
phase = 2 * np.pi * np.arange(grid) / grid
PX, PY = [a[:, :, None] for a in np.meshgrid(phase, phase, indexing="ij")]
v_amp = (5.0, 4.0, 2.0)
b_mean, b_amp = (2.0, 0.0, 0.5), 1.0
v = -(v_amp[0] * np.cos(PX) + v_amp[1] * np.cos(PY)
      + v_amp[2] * np.cos(PX + PY + 0.5)) / HARTREE
b_ext = np.array([b_mean[0] + b_amp * np.cos(PY + 0.5),
                  b_mean[1] + b_amp * np.cos(PX + 1.0),
                  b_mean[2] + b_amp * np.cos(PX + PY)]) / HARTREE
occ = np.array([1.0, 0.5])


def self_consistent(lam):
    """Solve for the two lowest cell-periodic spinors with the model xc field."""
    sites = grid ** 2
    fixed = np.empty((2 * sites, 2 * sites), complex)
    for column in range(2 * sites):
        unit = np.zeros(2 * sites, complex)
        unit[column] = 1.0
        fixed[:, column] = apply_hamiltonian(unit.reshape(2, grid, grid, 1),
                                             v, b_ext, lam, length).ravel()
    fixed = 0.5 * (fixed + fixed.conj().T)
    index = np.arange(sites)
    b_xc = np.zeros_like(b_ext)
    for iteration in range(1, 151):
        matrix = fixed.copy()
        local = 0.5 * np.einsum("ap,acd->cdp", b_xc.reshape(3, -1), PAULI)
        for c in range(2):
            for d in range(2):
                matrix[c * sites + index, d * sites + index] += local[c, d]
        energies, vectors = eigh(matrix, subset_by_index=[0, 1])
        orbitals = vectors.T.reshape(2, 2, grid, grid, 1) / np.sqrt(dV)
        new = xc_field(spin_density(orbitals, occ), stoner, stiffness, length)
        change = np.max(np.abs(new - b_xc))
        if change < 1e-10:
            break
        b_xc = b_xc + 0.6 * (new - b_xc)
    assert change < 1e-10, "self-consistency not reached"
    terms = continuity_terms(orbitals, occ, v, b_ext, b_xc, lam, length)
    return energies, terms, iteration


lam = lam_A2 / BOHR ** 2
energies, t, iterations = self_consistent(lam)
_, t0, _ = self_consistent(0.0)


def residual(terms):
    return (terms["div"] + terms["div_so"] - terms["ext"] - terms["xc"] - terms["so"])


# Pointwise stationary balance; the tolerance covers the finite plane-wave set.
scale = largest(t["ext"])
error_balance = largest(residual(t)) / scale
error_balance0 = largest(residual(t0)) / largest(t0["ext"])
assert error_balance < 1e-4 and error_balance0 < 1e-4
for name in ("div", "div_so", "ext", "xc", "so"):
    assert largest(t[name]) > 100 * largest(residual(t))


def integral_eV(field):
    return field.sum(axis=(1, 2, 3)) * dV * HARTREE


total = {name: integral_eV(t[name]) for name in ("div", "div_so", "ext", "xc", "so")}
ext_without = np.linalg.norm(integral_eV(t0["ext"]))
assert np.linalg.norm(total["ext"] + total["so"]) < 1e-5
assert ext_without < 1e-5
assert np.linalg.norm(total["ext"]) > 100 * ext_without

# xc field as functional derivative, rotation invariance, zero total torque.
s = t["s"]
direction = rng.normal(size=s.shape) * np.max(np.abs(s))
step = 1e-3
slope = (xc_energy(s + step * direction, stoner, stiffness, length, dV)
         - xc_energy(s - step * direction, stoner, stiffness, length, dV)) / (2 * step)
predicted = dV * np.sum(xc_field(s, stoner, stiffness, length) * direction)
assert abs(slope - predicted) < 1e-7 * abs(predicted)
turn = Rotation.from_rotvec([0.4, -0.9, 0.6]).as_matrix()
e_start = xc_energy(s, stoner, stiffness, length, dV)
e_turned = xc_energy(np.einsum("ab,bxyz->axyz", turn, s), stoner, stiffness, length, dV)
assert abs(e_turned - e_start) < 1e-10 * abs(e_start)
assert np.linalg.norm(total["xc"]) < 1e-8
# An energy -(I/2) s_z^2 is not rotation invariant: its total torque must survive.
b_aniso = np.zeros_like(s)
b_aniso[2] = -stoner * s[2]
aniso_total = np.linalg.norm(integral_eV(np.cross(b_aniso, s, axis=0)))
assert aniso_total > 1e-4

# ---- Output ----
to_density = HARTREE / BOHR ** 3
ix, iy, _ = np.unravel_index(np.argmax(np.linalg.norm(t["so"], axis=0)), t["n"].shape)


def vec(values, digits=6):
    return "(" + ", ".join(f"{value + 0.0:.{digits}f}" for value in values) + ")"


def at_point(name):
    return vec(t[name][:, ix, iy, 0] * to_density)


pauli_lam = const.fine_structure ** 2 / 4 * BOHR ** 2
print(f"cell side: {side_A:.1f} angstrom; grid points per side: {grid}")
print(f"potential amplitudes (x, y, x+y): {vec(v_amp, 1)} eV")
print(f"mean external field: {vec(b_mean, 1)} eV; modulation {b_amp:.1f} eV")
print(f"I: {stoner_A:.0f} eV angstrom^3; g: {stiff_A:.0f} eV angstrom^5")
print(f"model spin-orbit lambda: {lam_A2:.2f} angstrom^2")
print(f"Pauli value of lambda: {pauli_lam:.3e} angstrom^2")
print(f"ratio model/Pauli lambda: {lam_A2 / pauli_lam:.3e}")
print(f"occupations: {occ[0]:.1f}, {occ[1]:.1f}; iterations: {iterations}")
print(f"spinor energies: {energies[0]*HARTREE:.4f}, {energies[1]*HARTREE:.4f} eV")
print(f"cell spin, units of hbar: {vec(s.sum(axis=(1, 2, 3)) * dV, 5)}")
print("-- grid point of largest spin-orbit torque --")
print(f"x, y: {ix*side_A/grid:.4f}, {iy*side_A/grid:.4f} angstrom")
print(f"electron density: {t['n'][ix, iy, 0]/BOHR**3:.6f} angstrom^-3")
print(f"spin density: {vec(s[:, ix, iy, 0]/BOHR**3)} hbar angstrom^-3")
print("terms below in eV angstrom^-3 (hbar times rate of spin density)")
print(f"div J: {at_point('div')}")
print(f"div J_SO: {at_point('div_so')}")
t["left"] = t["div"] + t["div_so"]
t["right"] = t["ext"] + t["xc"] + t["so"]
print(f"external torque: {at_point('ext')}")
print(f"xc torque: {at_point('xc')}")
print(f"spin-orbit torque: {at_point('so')}")
print(f"total divergence: {at_point('left')}")
print(f"total torque: {at_point('right')}")
print("-- largest magnitude at the grid points, eV angstrom^-3 --")
for name, label in (("div", "div J"), ("div_so", "div J_SO"), ("ext", "external torque"),
                    ("xc", "xc torque"), ("so", "spin-orbit torque")):
    print(f"max {label}: {largest(t[name])*to_density:.6f}")
print("-- integrals over the cell, eV --")
print(f"external torque: {vec(total['ext'])}")
print(f"spin-orbit torque: {vec(total['so'])}")
print(f"norm of xc torque: {np.linalg.norm(total['xc']):.1e}")
size_so = np.linalg.norm(total["so"])
print(f"norm of spin-orbit torque: {size_so:.6f} eV = {size_so/HARTREE:.4e} hartree")
print(f"norm of external torque, lambda = 0: {ext_without:.1e}")
print(f"norm of torque from anisotropic energy: {aniso_total:.6f}")
print("-- relative errors (no unit) --")
print(f"time derivative, 3D test: {error_time:.1e}")
print(f"same without J_SO: {error_no_current:.3f}; without T_SO: {error_no_torque:.3f}")
print(f"stationary balance: {error_balance:.1e}; lambda = 0: {error_balance0:.1e}")
print("success")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 187, in <module>
    assert error_balance < 1e-4 and error_balance0 < 1e-4
                                    ^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program's evaluation of the current divergence was at fault, not the physics. Products of spinors contain harmonics up to twice the highest one that the 13-point grid can hold; these were folded back before differentiation, so the product rule behind the continuity equation failed numerically, and with λ = 0 this is the only discretization error in the pointwise balance. The spinors and the potential are now interpolated exactly to a grid three times finer, where the currents are formed and differentiated, and the results are read off at the original points. No test is removed and no tolerance widened; the one for the λ = 0 balance is tightened from 1e-4 to 1e-6.

Diff:

```diff
@@ -40,4 +40,24 @@
 
 
+def refine(f):
+    """Trigonometric interpolation to three times as many points (odd grids)."""
+    result = f
+    for axis in (-3, -2, -1):
+        points = f.shape[axis]
+        if points == 1:
+            continue
+        spectrum = np.fft.fftshift(np.fft.fft(result, axis=axis), axes=axis)
+        padding = [(0, 0)] * f.ndim
+        padding[axis] = (points, points)
+        spectrum = np.fft.ifftshift(np.pad(spectrum, padding), axes=axis)
+        result = 3 * np.fft.ifft(spectrum, axis=axis)
+    return result.real if np.isrealobj(f) else result
+
+
+def coarse(f):
+    """Values of a refined field at the original grid points."""
+    return f[..., ::3, ::3, ::3]
+
+
 def apply_hamiltonian(phi, v, b, lam, length):
     """Act with h, written directly from its definition, on one spinor."""
@@ -56,19 +76,24 @@
 
 def continuity_terms(orbitals, occ, v, b_ext, b_xc, lam, length):
-    """All terms of the derived spin continuity equation on the grid."""
-    density = np.einsum("i,icxyz->xyz", occ, np.abs(orbitals) ** 2)
+    """All terms of the derived equation at the original grid points.
+
+    Products of spinors hold up to twice the harmonics of a spinor, so the
+    currents are formed and differentiated on the refined grid.
+    """
     s = spin_density(orbitals, occ)
-    current = 0.5 * np.einsum("i,icxyz,acd,kidxyz->kaxyz", occ, orbitals.conj(),
-                              PAULI, gradient(orbitals, length), optimize=True).imag
-    grad_v = gradient(v, length)
+    fine = refine(orbitals)
+    grad_v = gradient(refine(v), length)
+    density = np.einsum("i,icxyz->xyz", occ, np.abs(fine) ** 2)
+    current = 0.5 * np.einsum("i,icxyz,acd,kidxyz->kaxyz", occ, fine.conj(),
+                              PAULI, gradient(fine, length), optimize=True).imag
     current_so = 0.5 * lam * density * np.einsum("ajk,jxyz->kaxyz", EPS, grad_v)
     trace = np.einsum("bbxyz->xyz", current)
     torque_so = 2 * lam * (np.einsum("abxyz,bxyz->axyz", current, grad_v)
                            - grad_v * trace)
-    return {"n": density, "s": s,
-            "div": np.einsum("kkaxyz->axyz", gradient(current, length)),
-            "div_so": np.einsum("kkaxyz->axyz", gradient(current_so, length)),
+    return {"n": coarse(density), "s": s,
+            "div": coarse(np.einsum("kkaxyz->axyz", gradient(current, length))),
+            "div_so": coarse(np.einsum("kkaxyz->axyz", gradient(current_so, length))),
             "ext": np.cross(b_ext, s, axis=0), "xc": np.cross(b_xc, s, axis=0),
-            "so": torque_so}
+            "so": coarse(torque_so)}
 
 
@@ -86,5 +111,5 @@
 
 
-# ---- Test A: nonstationary spinors in three dimensions, time derivative of s ----
+# ---- Nonstationary spinors in three dimensions: time derivative of s ----
 rng = np.random.default_rng(7)
 m3, box = 13, 2 * np.pi
@@ -181,11 +206,12 @@
 
 
-# Pointwise stationary balance; the tolerance covers the finite plane-wave set.
-scale = largest(t["ext"])
-error_balance = largest(residual(t)) / scale
+# Pointwise stationary balance.  With spin-orbit coupling the product of the
+# potential gradient and the spinor slightly exceeds the finite plane-wave set.
+error_balance = largest(residual(t)) / largest(t["ext"])
 error_balance0 = largest(residual(t0)) / largest(t0["ext"])
-assert error_balance < 1e-4 and error_balance0 < 1e-4
+assert error_balance < 1e-4, error_balance
+assert error_balance0 < 1e-6, error_balance0
 for name in ("div", "div_so", "ext", "xc", "so"):
-    assert largest(t[name]) > 100 * largest(residual(t))
+    assert largest(t[name]) > 100 * largest(residual(t)), name
 
 
```

The mended program passes:

```
cell side: 4.0 angstrom; grid points per side: 13
potential amplitudes (x, y, x+y): (5.0, 4.0, 2.0) eV
mean external field: (2.0, 0.0, 0.5) eV; modulation 1.0 eV
I: 150 eV angstrom^3; g: 40 eV angstrom^5
model spin-orbit lambda: 0.10 angstrom^2
Pauli value of lambda: 3.728e-06 angstrom^2
ratio model/Pauli lambda: 2.682e+04
occupations: 1.0, 0.5; iterations: 24
spinor energies: -3.9930, -0.8182 eV
cell spin, units of hbar: (-0.23737, -0.02782, -0.07387)
-- grid point of largest spin-orbit torque --
x, y: 3.0769, 0.3077 angstrom
electron density: 0.045271 angstrom^-3
spin density: (-0.007497, -0.002200, -0.002690) hbar angstrom^-3
terms below in eV angstrom^-3 (hbar times rate of spin density)
div J: (0.000429, -0.000919, -0.004473)
div J_SO: (0.000000, 0.000000, 0.004851)
external torque: (-0.000072, -0.001137, 0.001130)
xc torque: (0.000228, 0.000141, -0.000752)
spin-orbit torque: (0.000272, 0.000077, 0.000000)
total divergence: (0.000429, -0.000919, 0.000378)
total torque: (0.000429, -0.000919, 0.000378)
-- largest magnitude at the grid points, eV angstrom^-3 --
max div J: 0.007542
max div J_SO: 0.007315
max external torque: 0.007488
max xc torque: 0.005100
max spin-orbit torque: 0.000283
-- integrals over the cell, eV --
external torque: (-0.000418, -0.000056, 0.000000)
spin-orbit torque: (0.000418, 0.000056, 0.000000)
norm of xc torque: 3.5e-10
norm of spin-orbit torque: 0.000421 eV = 1.5483e-05 hartree
norm of external torque, lambda = 0: 3.7e-10
norm of torque from anisotropic energy: 0.105620
-- relative errors (no unit) --
time derivative, 3D test: 5.1e-11
same without J_SO: 0.253; without T_SO: 0.376
stationary balance: 1.0e-05; lambda = 0: 5.4e-12
success
```
